# Composition error from one-azimuth diffraction on an unequally relaxed cubic epilayer: verification in Python

```python
# Result under test: a cubic (001) layer relaxed by R1 along [110] and R2 along
# [1-10] is analysed from ONE azimuth as if tetragonal. The composition error is
#   x_false - x = k/(1+2k) * (a1-a2)/D = nu/(1+nu) * (R1-R2) * x,
# k = C12/C11, nu = C12/(C11+C12), a1 and a2 = in-plane lattice parameters,
# D = end-member lattice difference, x = composition. Measuring [1-10] flips
# the sign. Lengths in nm, stiffness in GPa, reciprocal vectors without 2*pi.
# Parameters are round model values, not data for a particular material.
import numpy as np
from scipy.optimize import brentq

A_SUB, A_END = 0.565, 0.606
D = A_END - A_SUB
C_SUB = np.array([120.0, 54.0, 60.0])    # C11, C12, C44 at x = 0
C_END = np.array([83.0, 45.0, 40.0])     # the same at x = 1
WAVELENGTH = 0.154
X, R1, R2 = 0.20, 0.70, 0.40


def relaxed_a(x):
    return A_SUB + x * D


def stiffness(x):
    return C_SUB + x * (C_END - C_SUB)


def ratio(x):
    c11, c12, _ = stiffness(x)
    return c12 / c11


def full_strain(x, e1, e2, axis_angle=np.pi / 4):
    """Strain in cube axes with zero traction on the (001) surface."""
    c11, c12, c44 = stiffness(x)
    d = np.eye(3)
    tensor = (c12 * np.einsum('ij,kl->ijkl', d, d)
              + c44 * (np.einsum('ik,jl->ijkl', d, d)
                       + np.einsum('il,jk->ijkl', d, d)))
    for p in range(3):
        tensor[p, p, p, p] += c11 - c12 - 2 * c44
    c, s = np.cos(axis_angle), np.sin(axis_angle)
    u, v = np.array([c, s, 0.0]), np.array([-s, c, 0.0])
    strain = e1 * np.outer(u, u) + e2 * np.outer(v, v)
    modes = []
    for j in range(3):
        m = np.zeros((3, 3))
        m[j, 2] = m[2, j] = 1.0
        modes.append(m)

    def traction(e):
        return np.einsum('ijkl,kl->ij', tensor, e)[:, 2]

    matrix = np.column_stack([traction(m) for m in modes])
    amplitudes = np.linalg.solve(matrix, -traction(strain))
    return strain + sum(q * m for q, m in zip(amplitudes, modes))


def make_layer(x, r1, r2):
    a = relaxed_a(x)
    a1, a2 = [A_SUB + r * (a - A_SUB) for r in (r1, r2)]
    return a1, a2, full_strain(x, a1 / a - 1, a2 / a - 1)


def reciprocal(x, strain, hkl):
    return np.linalg.inv(np.eye(3) + strain).T @ np.array(hkl) / relaxed_a(x)


def angles(g):
    """Scattering angle and inclination to the surface normal, in degrees."""
    two_theta = 2 * np.arcsin(WAVELENGTH * np.linalg.norm(g) / 2)
    incline = np.arctan2(np.hypot(g[0], g[1]), g[2])
    return np.degrees(two_theta), np.degrees(incline)


def measured_lattice(x, strain, hkl):
    """Normal and in-plane parameters recovered from diffraction angles."""
    tt, _ = angles(reciprocal(x, strain, (0, 0, 4)))
    normal = 4 * WAVELENGTH / (2 * np.sin(np.radians(tt / 2)))
    tt, inc = angles(reciprocal(x, strain, hkl))
    q = 2 * np.sin(np.radians(tt / 2)) / WAVELENGTH
    return normal, np.hypot(hkl[0], hkl[1]) / (q * np.sin(np.radians(inc)))


def infer(normal, p, q, k_of_x=ratio):
    """Composition from the normal and two in-plane lattice parameters."""
    def mismatch(y):
        a = relaxed_a(y)
        return a + k_of_x(y) * (2 * a - p - q) - normal
    return brentq(mismatch, -0.5, 1.5, xtol=1e-14)


# Free surface: normal strain for any orientation of the principal axes
for angle in (0.0, 0.3, np.pi / 4, 1.1):
    e = full_strain(X, -0.004, -0.009, angle)
    assert abs(e[2, 2] - ratio(X) * 0.013) < 1e-13
    assert np.max(np.abs(e[:2, 2])) < 1e-13

# Poisson ratio from inversion of the stiffness matrix
c11, c12, c44 = stiffness(X)
compliance = np.linalg.inv(c12 * np.ones((3, 3)) + (c11 - c12) * np.eye(3))
nu = -compliance[0, 1] / compliance[0, 0]
k = ratio(X)
factor = nu / (1 + nu)
assert abs(nu - c12 / (c11 + c12)) < 1e-13
assert abs(factor - k / (1 + 2 * k)) < 1e-13

# Error law against simulated diffraction, with k held fixed in the analysis
rng = np.random.default_rng(4)
for _ in range(60):
    xt, ra, rb = rng.uniform(0.05, 0.5), rng.uniform(), rng.uniform()
    kt = ratio(xt)
    nt = kt / (1 + kt)
    _, _, strain_t = make_layer(xt, ra, rb)
    found = []
    for hkl, sign in (((2, 2, 4), 1), ((2, -2, 4), -1)):
        n, p = measured_lattice(xt, strain_t, hkl)
        found.append(infer(n, p, p, lambda y: kt))
        law = sign * nt / (1 + nt) * (ra - rb) * xt
        assert abs(found[-1] - xt - law) < 1e-10
        if sign == 1:
            r_seen = (p - A_SUB) / (relaxed_a(found[-1]) - A_SUB)
            r_law = ra / (1 + nt / (1 + nt) * (ra - rb))
            assert abs(r_seen - r_law) < 1e-9
    assert abs(np.mean(found) - xt) < 1e-10

# Worked layer, analysed with composition-dependent stiffness
a = relaxed_a(X)
a1, a2, strain = make_layer(X, R1, R2)
e1, e2 = a1 / a - 1, a2 / a - 1
normal, p1 = measured_lattice(X, strain, (2, 2, 4))
_, p2 = measured_lattice(X, strain, (2, -2, 4))
x1, x2 = infer(normal, p1, p1), infer(normal, p2, p2)
x_both = infer(normal, p1, p2)
simple = factor * (R1 - R2) * X
slope = (ratio(X + 1e-5) - ratio(X - 1e-5)) / 2e-5
refined1 = k * (a1 - a2) / (D * (1 + 2 * k) + 2 * slope * (a - a1))
refined2 = k * (a2 - a1) / (D * (1 + 2 * k) + 2 * slope * (a - a2))
assert abs(x_both - X) < 1e-10
for xf, refined, first in ((x1, refined1, simple), (x2, refined2, -simple)):
    # remaining difference is quadratic in the composition error
    assert abs(xf - X - refined) < 3e-3 * abs(refined)
    assert abs(xf - X - refined) < abs(xf - X - first)
assert abs((x1 + x2) / 2 - X) < 1e-4
seen1 = (p1 - A_SUB) / (relaxed_a(x1) - A_SUB)
seen2 = (p2 - A_SUB) / (relaxed_a(x2) - A_SUB)

# Dependence on azimuth; tolerance covers terms quadratic in strain
azimuth_x = {}
for hkl in ((3, 1, 5), (4, 0, 4)):
    n, p = measured_lattice(X, strain, hkl)
    phi = np.arctan2(hkl[1], hkl[0]) - np.pi / 4
    fixed = infer(n, p, p, lambda y: k)
    assert abs(fixed - X - simple * np.cos(2 * phi)) < 0.01 * simple
    azimuth_x[hkl] = infer(n, p, p)
g404 = reciprocal(X, strain, (4, 0, 4))
turn = abs(np.arctan2(g404[1], g404[0]))
assert abs(turn - abs(e1 - e2) / 2) < 0.02 * turn

# Layer relaxed along [110] only, seen from [1-10]
R_ONE = 0.30
_, _, strain_one = make_layer(X, R_ONE, 0.0)
n, p = measured_lattice(X, strain_one, (2, -2, 4))
x_one = infer(n, p, p)
r_one = (p - A_SUB) / (relaxed_a(x_one) - A_SUB)
assert abs(r_one) < 1e-9 and x_one < X

# Uncorrected tilt toward [110], and its removal by opposite azimuths
TILT_DEG = 0.05
t = np.radians(TILT_DEG)
u = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
axis = np.cross([0.0, 0.0, 1.0], u)
cross = np.array([[0, -axis[2], axis[1]], [axis[2], 0, -axis[0]],
                  [-axis[1], axis[0], 0]])
rotation = np.eye(3) + np.sin(t) * cross + (1 - np.cos(t)) * cross @ cross
q_plus = u @ rotation @ reciprocal(X, strain, (2, 2, 4))
q_minus = -u @ rotation @ reciprocal(X, strain, (-2, -2, 4))
p_side = np.sqrt(8) / q_plus
p_mean = np.sqrt(8) / ((q_plus + q_minus) / 2)
tilt_error = infer(normal, p_side, p_side) - x1
tilt_left = infer(normal, p_mean, p_mean) - x1
tilt_law = -2 * factor * t * np.sqrt(2) * a1**2 / (normal * D)
assert abs(tilt_error - tilt_law) < 0.03 * abs(tilt_law)
assert abs(tilt_left) < 1e-5

# Other neglected effects, as shifts of the two-azimuth composition
K_CHANGE, INDEX_DEC, VEGARD_DEV = 0.05, 1.5e-5, 1e-4
EXPANSION, DELTA_T = 6e-6, 10.0
stiff_error = infer(normal, a1, a2, lambda y: (1 + K_CHANGE) * ratio(y)) - X
sin_out = np.sqrt((2 * WAVELENGTH / normal)**2 + 2 * INDEX_DEC)
refraction_error = infer(2 * WAVELENGTH / sin_out, a1, a2) - X
green = [e + e * e / 2 for e in (e1, e2)]
normal_finite = a * np.sqrt(1 - 2 * k * sum(green))
finite_error = infer(normal_finite, a1, a2) - X
scale = 1 - VEGARD_DEV / a
vegard_error = infer(scale * normal, scale * a1, scale * a2) - X
scale = 1 + EXPANSION * DELTA_T
thermal_error = infer(scale * normal, scale * a1, scale * a2) - X
for small in (stiff_error, refraction_error, finite_error,
              vegard_error, thermal_error):
    assert abs(small) < abs(x1 - X)


def show(label, value, digits, unit=''):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print(f'Substrate, end-member parameter: {A_SUB:.4f}, {A_END:.4f} nm')
print('C11, C12, C44 at x=0:', *C_SUB, 'GPa')
print('C11, C12, C44 at x=1:', *C_END, 'GPa')
show('Wavelength', WAVELENGTH, 4, 'nm')
print(f'True x, R1, R2: {X:.2f}, {R1:.2f}, {R2:.2f}')
print(f'C11, C12 of layer: {c11:.2f}, {c12:.2f} GPa')
print(f'k, nu, nu/(1+nu): {k:.4f}, {nu:.4f}, {factor:.4f}')
show('Relaxed layer parameter a', a, 6, 'nm')
show('In-plane a1 along [110]', a1, 6, 'nm')
show('In-plane a2 along [1-10]', a2, 6, 'nm')
show('Normal parameter a_perp', normal, 6, 'nm')
print(f'Strains e1, e2, e_z: {100*e1:.4f}, {100*e2:.4f}, '
      f'{100*strain[2, 2]:.4f} %')
for hkl in ((0, 0, 4), (2, 2, 4), (2, -2, 4)):
    tt, inc = angles(reciprocal(X, strain, hkl))
    print(f'{hkl} 2theta, inclination: {tt:.4f}, {inc:.4f} deg')
show('Error from simple formula, [110]', simple, 5)
show('Error from refined formula, [110]', refined1, 5)
show('Error from refined formula, [1-10]', refined2, 5)
show('dk/dx at true x', slope, 4)
print(f'False x from [110], error: {x1:.5f}, {x1-X:+.5f}')
print(f'False x from [1-10], error: {x2:.5f}, {x2-X:+.5f}')
print(f'Relative errors [110], [1-10]: {100*(x1/X-1):+.2f}, '
      f'{100*(x2/X-1):+.2f} %')
print(f'Apparent relaxation [110], [1-10]: {seen1:.4f}, {seen2:.4f}')
show('x from both azimuths together', x_both, 5)
show('Mean of the two false x', (x1 + x2) / 2, 6)
show('R1-R2 giving 1 % relative error', 0.01 / factor, 4)
show('x from 315 alone', azimuth_x[(3, 1, 5)], 5)
show('x from 404 alone', azimuth_x[(4, 0, 4)], 5)
show('In-plane turn of 404 vector', np.degrees(turn), 4, 'deg')
print(f'One-way relaxed layer R1, R2: {R_ONE:.2f}, 0.00')
print(f'  false x, apparent R from [1-10]: {x_one:.5f}, {abs(r_one):.4f}')
print('Neglected effects, shift of x:')
print(f'  tilt {TILT_DEG:.2f} deg, one side only: {tilt_error:+.5f}')
print(f'  tilt after opposite-azimuth mean: {tilt_left:+.1e}')
print(f'  C12/C11 too large by {100*K_CHANGE:.0f} %: {stiff_error:+.5f}')
print(f'  refraction, decrement {INDEX_DEC:.1e}: {refraction_error:+.5f}')
print(f'  finite strain (Green strain): {finite_error:+.5f}')
print(f'  Vegard deviation -{VEGARD_DEV:.4f} nm: {vegard_error:+.5f}')
print(f'  {DELTA_T:.0f} K offset, expansion {EXPANSION:.0e} /K: '
      f'{thermal_error:+.5f}')
print('PASS')
```

Printed output:

```
Substrate, end-member parameter: 0.5650, 0.6060 nm
C11, C12, C44 at x=0: 120.0 54.0 60.0 GPa
C11, C12, C44 at x=1: 83.0 45.0 40.0 GPa
Wavelength: 0.1540 nm
True x, R1, R2: 0.20, 0.70, 0.40
C11, C12 of layer: 112.60, 52.20 GPa
k, nu, nu/(1+nu): 0.4636, 0.3167, 0.2406
Relaxed layer parameter a: 0.573200 nm
In-plane a1 along [110]: 0.570740 nm
In-plane a2 along [1-10]: 0.568280 nm
Normal parameter a_perp: 0.576621 nm
Strains e1, e2, e_z: -0.4292, -0.8583, 0.5969 %
(0, 0, 4) 2theta, inclination: 64.5720, 0.0000 deg
(2, 2, 4) 2theta, inclination: 82.0590, 35.5418 deg
(2, -2, 4) 2theta, inclination: 82.2051, 35.6589 deg
Error from simple formula, [110]: 0.01443
Error from refined formula, [110]: 0.01437
Error from refined formula, [1-10]: -0.01430
dk/dx at true x: 0.0724
False x from [110], error: 0.21435, +0.01435
False x from [1-10], error: 0.18568, -0.01432
Relative errors [110], [1-10]: +7.18, -7.16 %
Apparent relaxation [110], [1-10]: 0.6531, 0.4308
x from both azimuths together: 0.20000
Mean of the two false x: 0.200016
R1-R2 giving 1 % relative error: 0.0416
x from 315 alone: 0.20858
x from 404 alone: 0.19995
In-plane turn of 404 vector: 0.1237 deg
One-way relaxed layer R1, R2: 0.30, 0.00
  false x, apparent R from [1-10]: 0.18576, 0.0000
Neglected effects, shift of x:
  tilt 0.05 deg, one side only: -0.00813
  tilt after opposite-azimuth mean: +2.5e-06
  C12/C11 too large by 5 %: -0.00210
  refraction, decrement 1.5e-05: -0.00038
  finite strain (Green strain): -0.00028
  Vegard deviation -0.0001 nm: -0.00242
  10 K offset, expansion 6e-06 /K: +0.00083
PASS
```
